# Argon metastables and methane: Penning ionization closed, C–H bond breaking open: test program

```python
"""Energy test for an argon metastable (11.55 eV) meeting ground-state methane.
Claim: Ar* + CH4 -> Ar + CH4+ + e- is closed; Ar* + CH4 -> Ar + CH3 + H is open.
I0 = adiabatic ionization energy of CH4, D0 = C-H bond dissociation energy,
both with harmonic zero-point energy (ZPE). Margin = 11.55 eV - I0 or - D0.
Geometry and vibrations: MP2/6-31G*. Electronic energy: CCSD(T)/cc-pVDZ plus
the MP2 change from cc-pVDZ to def2-TZVP. Internal units: hartree and bohr.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize
from pyscf import gto, scf, mp, cc, dft

EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.electron_mass
SPECIES = {"CH4": ("CHHHH", 0, 0), "CH4+": ("CHHHH", 1, 1),
           "CH3": ("CHHH", 0, 1), "H": ("H", 0, 1)}


def molecule(name, xyz, basis):
    symbols, charge, spin = SPECIES[name]
    atoms = [(s, tuple(r)) for s, r in zip(symbols, xyz)]
    return gto.M(atom=atoms, unit="Bohr", charge=charge, spin=spin,
                 basis=basis, verbose=0)


def hartree_fock(name, xyz, basis, density=None):
    mol = molecule(name, xyz, basis)
    field = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    field.conv_tol = 1e-10
    field.max_cycle = 100
    field.kernel(density)
    assert field.converged, name
    return field


def mp2_gradient(name, xyz):
    pert = mp.MP2(hartree_fock(name, xyz, "6-31g*")).run()
    return pert.e_tot, np.array(pert.nuc_grad_method().kernel())


def relax(name, shape_map, start):
    """Minimize over symmetric shapes xyz = shape_map @ parameters."""
    def target(par):
        energy, grad = mp2_gradient(name, (shape_map @ par).reshape(-1, 3))
        return energy, shape_map.T @ grad.ravel()
    found = minimize(target, start, jac=True, method="BFGS",
                     options={"gtol": 1e-4})
    assert np.abs(found.jac).max() < 5e-4, name
    return (shape_map @ found.x).reshape(-1, 3)


def vibrations(name, xyz, step=0.01):
    """Harmonic quanta in hartree from central differences of gradients.
    Axis sign changes that map the molecule onto itself supply the rows of
    equivalent hydrogens; translation invariance supplies the carbon rows."""
    n = len(xyz)
    hess = np.zeros((n, 3, n, 3))
    done = set()
    for atom in range(1, n):
        if atom in done:
            continue
        row = np.zeros((3, n, 3))
        for k in range(3):
            shift = np.zeros_like(xyz)
            shift[atom, k] = step
            row[k] = (mp2_gradient(name, xyz + shift)[1]
                      - mp2_gradient(name, xyz - shift)[1]) / (2 * step)
        for signs in product((1.0, -1.0), repeat=3):
            s = np.array(signs)
            dist = np.linalg.norm((xyz * s)[:, None] - xyz[None], axis=2)
            image = dist.argmin(axis=1)
            if dist.min(axis=1).max() < 1e-6 and image[atom] not in done:
                hess[image[atom]][:, image] = s[:, None, None] * row * s
                done.add(image[atom])
    hess[0] = -hess[1:].sum(axis=0)
    matrix = hess.reshape(3 * n, 3 * n)
    matrix = (matrix + matrix.T) / 2
    mass = molecule(name, xyz, "6-31g*").atom_mass_list(isotope_avg=True)
    root = np.sqrt(np.repeat(np.array(mass) * AMU, 3))
    values = np.linalg.eigvalsh(matrix / np.outer(root, root))
    values = values[np.argsort(np.abs(values))]
    quanta = np.sign(values) * np.sqrt(np.abs(values))
    # Six rigid motions cost no energy; every true vibration must be real.
    assert np.abs(quanta[:6]).max() * EV < 0.02, (name, quanta * EV)
    assert quanta[6:].min() * EV > 0.02, (name, quanta * EV)
    return quanta[6:]


def coupled_cluster(name, xyz, density=None):
    field = hartree_fock(name, xyz, "cc-pvdz", density)
    cluster = cc.CCSD(field, frozen=1).run()
    assert cluster.converged, name
    return cluster.e_tot + cluster.ccsd_t(), cluster, field


def basis_change(name, xyz, small_field):
    large_field = hartree_fock(name, xyz, "def2-tzvp")
    return (mp.MP2(large_field, frozen=1).run().e_tot
            - mp.MP2(small_field, frozen=1).run().e_tot)


def b3lyp(name, xyz):
    mol = molecule(name, xyz, "cc-pvdz")
    field = dft.UKS(mol) if mol.spin else dft.RKS(mol)
    field.xc = "b3lyp"
    field.grids.level = 1
    field.kernel()
    assert field.converged, name
    return field.e_tot


# Shapes: carbon at the origin, two pairs of hydrogens about the z axis.
def two_pairs(x, z, y, w):
    return np.array([[0, 0, 0], [x, x, z], [-x, -x, z],
                     [y, -y, -w], [-y, y, -w]], dtype=float)


pair_map = np.stack([two_pairs(*e).ravel() for e in np.eye(4)], axis=1)
breath_map = pair_map.sum(axis=1, keepdims=True)
h = np.sqrt(3) / 2
planar_map = np.array([[0, 0, 0], [0, 0, 1], [0, h, -0.5],
                       [0, -h, -0.5]]).reshape(-1, 1)
shape = {"CH4": relax("CH4", breath_map, [1.189]),
         "CH4+": relax("CH4+", pair_map, [0.771, 1.967, 1.280, 0.943]),
         "CH3": relax("CH3", planar_map, [2.037]),
         "H": np.zeros((1, 3))}
quanta = {name: vibrations(name, shape[name]) for name in ("CH4", "CH4+", "CH3")}
zpe = {name: q.sum() / 2 * EV for name, q in quanta.items()}

# Breathing frequency of methane from energies alone, without gradients.
unit = (breath_map / np.linalg.norm(breath_map)).reshape(-1, 3)
d = 0.05
e_minus, e_mid, e_plus = [
    mp.MP2(hartree_fock("CH4", shape["CH4"] + k * d * unit, "6-31g*")).run().e_tot
    for k in (-1, 0, 1)]
mass_h = molecule("H", shape["H"], "6-31g*").atom_mass_list(isotope_avg=True)[0]
breathing = np.sqrt((e_plus - 2 * e_mid + e_minus) / d**2 / (mass_h * AMU))
assert np.abs(quanta["CH4"] / breathing - 1).min() < 0.005

# Electronic energies.
small, change, fields = {}, {}, {}
for name in ("CH4", "CH4+", "CH3"):
    small[name], cluster, fields[name] = coupled_cluster(name, shape[name])
    change[name] = basis_change(name, shape[name], fields[name])
    if name == "CH4":
        methane_cluster = cluster
small["H"] = hartree_fock("H", shape["H"], "cc-pvdz").e_tot
change["H"] = hartree_fock("H", shape["H"], "def2-tzvp").e_tot - small["H"]


def ionization(e):
    return (e["CH4+"] - e["CH4"]) * EV


def bond(e):
    return (e["CH3"] + e["H"] - e["CH4"]) * EV


total = {name: small[name] + change[name] for name in small}
ion_el, bond_el = ionization(total), bond(total)
ion_zpe, bond_zpe = zpe["CH4+"] - zpe["CH4"], zpe["CH3"] - zpe["CH4"]
I0, D0 = ion_el + ion_zpe, bond_el + bond_zpe

# Vertical ionization: two-state difference against equation of motion.
vertical_ion = coupled_cluster("CH4+", shape["CH4"],
                               fields["CH4+"].make_rdm1())[0]
vertical = (vertical_ion - small["CH4"]) * EV
eom = float(np.min(np.atleast_1d(methane_cluster.ipccsd(nroots=1)[0]))) * EV
assert abs(vertical - eom) < 0.3, (vertical, eom)
assert vertical > ionization(small)

# Density functional check; 0.4 eV allows for functional and basis errors.
functional = {name: b3lyp(name, shape[name]) for name in shape}
ion_dft, bond_dft = ionization(functional), bond(functional)
assert abs(ion_dft - ion_el) < 0.4, (ion_dft, ion_el)
assert abs(bond_dft - bond_el) < 0.4, (bond_dft, bond_el)

# Margins and thermal help.
E_STAR = 11.55       # eV, lower argon metastable
UPPER_EXTRA = 0.2    # eV, rough extra energy of the higher metastable
T_GAS = 400.0        # K, round gas temperature
kT = const.k * T_GAS / const.e
ion_margin, bond_margin = E_STAR - I0, E_STAR - D0
gap = -ion_margin
assert ion_margin < 0 < bond_margin


def fraction_above(x):
    return (1 + x) * np.exp(-x)


def encounter_integral(power, low, high):
    """Speed-weighted Maxwell integral; u*u is collision energy over kT."""
    return quad(lambda u: u**power * np.exp(-u * u), low, high,
                epsabs=0, epsrel=1e-10)[0]


norm = encounter_integral(3, 0, 12)
for x in (2.0, gap / kT):
    direct = encounter_integral(3, np.sqrt(x), np.sqrt(x) + 6) / norm
    assert abs(direct / fraction_above(x) - 1) < 1e-6
assert abs(encounter_integral(5, 0, 12) / norm - 2) < 1e-8

mode_ev = quanta["CH4"] * EV
vib_heat = np.sum(mode_ev / np.expm1(mode_ev / kT))
heat = 2 * kT + 1.5 * kT + vib_heat
ion_shift, bond_shift = ionization(change), bond(change)
allowance = abs(ion_shift) + heat + UPPER_EXTRA
assert gap > allowance, (gap, allowance)
assert bond_margin > abs(bond_shift)


def bond_length(a):
    return np.linalg.norm(shape["CH4+"][a]) * BOHR


def pair_angle(a, b):
    va, vb = shape["CH4+"][a], shape["CH4+"][b]
    return np.degrees(np.arccos(va @ vb / np.linalg.norm(va) / np.linalg.norm(vb)))


KJ = const.e * const.N_A / 1000
print(f"Argon metastable energy (input): {E_STAR:.2f} eV")
print(f"Gas temperature (input): {T_GAS:.0f} K")
print(f"Higher metastable, rough extra energy (input): {UPPER_EXTRA:.1f} eV")
print(f"CH4 bond length: {np.linalg.norm(shape['CH4'][1]) * BOHR:.3f} angstrom")
print(f"CH3 bond length: {np.linalg.norm(shape['CH3'][1]) * BOHR:.3f} angstrom")
print(f"CH4+ first pair, bond length: {bond_length(1):.3f} angstrom")
print(f"CH4+ first pair, H-C-H angle: {pair_angle(1, 2):.1f} degrees")
print(f"CH4+ second pair, bond length: {bond_length(3):.3f} angstrom")
print(f"CH4+ second pair, H-C-H angle: {pair_angle(3, 4):.1f} degrees")
for name in zpe:
    print(f"Zero-point energy of {name}: {zpe[name]:.3f} eV")
print(f"CH4 breathing quantum from energies: {breathing * EV:.4f} eV")
nearest = mode_ev[np.argmin(np.abs(mode_ev - breathing * EV))]
print(f"CH4 nearest quantum from Hessian: {nearest:.4f} eV")
print(f"Ionization, CCSD(T)/cc-pVDZ, relaxed ion: {ionization(small):.2f} eV")
print(f"Ionization, MP2 basis change: {ion_shift:+.2f} eV")
print(f"Ionization, electronic total: {ion_el:.2f} eV")
print(f"Ionization, zero-point change: {ion_zpe:+.2f} eV")
print(f"Adiabatic ionization energy I0: {I0:.2f} eV")
print(f"Vertical ionization, CCSD(T)/cc-pVDZ: {vertical:.2f} eV")
print(f"Vertical ionization, EOM-CCSD/cc-pVDZ: {eom:.2f} eV")
print(f"Ionization, electronic, B3LYP/cc-pVDZ: {ion_dft:.2f} eV")
print(f"Bond, CCSD(T)/cc-pVDZ: {bond(small):.2f} eV")
print(f"Bond, MP2 basis change: {bond_shift:+.2f} eV")
print(f"Bond, electronic total: {bond_el:.2f} eV")
print(f"Bond, zero-point change: {bond_zpe:+.2f} eV")
print(f"Bond dissociation energy D0: {D0:.2f} eV")
print(f"Bond, electronic, B3LYP/cc-pVDZ: {bond_dft:.2f} eV")
print(f"Penning margin: {ion_margin:+.2f} eV = {ion_margin * KJ:+.0f} kJ/mol")
print(f"Bond margin: {bond_margin:+.2f} eV = {bond_margin * KJ:+.0f} kJ/mol")
print(f"Penning margin, higher metastable: {ion_margin + UPPER_EXTRA:+.2f} eV")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Mean collision energy 2kT: {2 * kT:.3f} eV")
print(f"Mean rotational energy of CH4: {1.5 * kT:.3f} eV")
print(f"Mean thermal vibrational energy of CH4: {vib_heat:.3f} eV")
print(f"Sum of mean thermal energies: {heat:.3f} eV")
print(f"Ionization gap over kT: {gap / kT:.1f}")
print(f"Fraction of encounters with collision energy alone above gap: {fraction_above(gap / kT):.1e}")
print(f"Combined allowance against the gap: {allowance:.2f} eV")
print("verified")
```

Output:

```
Argon metastable energy (input): 11.55 eV
Gas temperature (input): 400 K
Higher metastable, rough extra energy (input): 0.2 eV
CH4 bond length: 1.090 angstrom
CH3 bond length: 1.079 angstrom
CH4+ first pair, bond length: 1.174 angstrom
CH4+ first pair, H-C-H angle: 58.4 degrees
CH4+ second pair, bond length: 1.084 angstrom
CH4+ second pair, H-C-H angle: 123.5 degrees
Zero-point energy of CH4: 1.261 eV
Zero-point energy of CH4+: 1.056 eV
Zero-point energy of CH3: 0.831 eV
CH4 breathing quantum from energies: 0.3857 eV
CH4 nearest quantum from Hessian: 0.3856 eV
Ionization, CCSD(T)/cc-pVDZ, relaxed ion: 12.52 eV
Ionization, MP2 basis change: +0.17 eV
Ionization, electronic total: 12.69 eV
Ionization, zero-point change: -0.21 eV
Adiabatic ionization energy I0: 12.49 eV
Vertical ionization, CCSD(T)/cc-pVDZ: 14.19 eV
Vertical ionization, EOM-CCSD/cc-pVDZ: 14.17 eV
Ionization, electronic, B3LYP/cc-pVDZ: 12.64 eV
Bond, CCSD(T)/cc-pVDZ: 4.68 eV
Bond, MP2 basis change: +0.07 eV
Bond, electronic total: 4.75 eV
Bond, zero-point change: -0.43 eV
Bond dissociation energy D0: 4.32 eV
Bond, electronic, B3LYP/cc-pVDZ: 4.79 eV
Penning margin: -0.94 eV = -90 kJ/mol
Bond margin: +7.23 eV = +697 kJ/mol
Penning margin, higher metastable: -0.74 eV
Thermal energy kT: 0.0345 eV
Mean collision energy 2kT: 0.069 eV
Mean rotational energy of CH4: 0.052 eV
Mean thermal vibrational energy of CH4: 0.004 eV
Sum of mean thermal energies: 0.125 eV
Ionization gap over kT: 27.2
Fraction of encounters with collision energy alone above gap: 4.6e-11
Combined allowance against the gap: 0.49 eV
verified
```
